Effective temperature of a fluctuating thermal history

STATEMENT

Let a wear-out process run at the Arrhenius rate r(T) = A exp(−Ea/kT), where k is the Boltzmann constant and A and Ea are positive constants. Let the temperature T(t) fluctuate about its time average T0. Angle brackets denote time averages. The effective temperature Teff is the constant temperature that gives the same average rate:

exp(−Ea/kTeff) = ⟨exp(−Ea/kT(t))⟩. (1)

Notation:

θ = Ea/kT0, the reduced activation energy
u = (T − T0)/T0, the relative excursion, with ⟨u⟩ = 0
K = ⟨r(T)⟩/r(T0), the enhancement over the rate at the mean temperature

The following results hold under the premises listed below.

A. Effective temperature and lifetime. Teff = T0/(1 − ln K/θ). The lifetime is the lifetime at constant T0 divided by K, to within one period of the history.

B. Sign. If Ea ≥ 2kT at every temperature of a non-constant history, then K > 1 and Teff > T0. If Ea ≤ 2kT at every such temperature, then K < 1 and Teff < T0.

C. Small swings at fixed θ. With |u| ≤ a and a → 0,
K = 1 + ½θ(θ − 2)⟨u²⟩ + O(a³),
Teff − T0 = ½T0(θ − 2)⟨u²⟩ + O(T0 a³).

D. Sinusoid. For T = T0 + ΔT cos ωt, put a = ΔT/T0 < 1 and z = θa = Ea ΔT/(kT0²). Then
exp[−θa²/(1 − a)] I0(z) ≤ K ≤ I0(z),
where I0 and I1 are modified Bessel functions of the first kind. For θ → ∞ at fixed z, K → I0(z), and the first correction is
K = I0(z) − [z² I0(z) − z I1(z)]/θ + O(1/θ²).

E. Gaussian fluctuations. Let the distribution of T be a Gaussian of standard deviation σ centred on T0 and cut off symmetrically at T0 ± cσ, with cσ < T0. Put s = Ea σ/(kT0²). Then K ≤ exp(s²/2). For θ → ∞ at fixed s, with the cut-off placed at c = θ^(1/4), K → exp(s²/2).

F. Dependence on the mechanism. For a given history, Teff does not decrease when Ea increases. It runs from the harmonic mean 1/⟨1/T⟩ for Ea → 0 to the maximum temperature for Ea → ∞.

PREMISES

1. Damage D starts at zero and obeys dD/dt = r(T(t)). The rate depends on the present temperature alone; the electric field and all other stresses are constant. Failure occurs when D reaches a fixed value Dc.

2. T(t) is positive, continuous and periodic with period P. In result E it is instead a stationary ergodic random history, so that its time averages equal averages over the distribution of T.

PROOF OF A: EFFECTIVE TEMPERATURE AND LIFETIME

Dividing (1) by exp(−Ea/kT0) = exp(−θ) gives

exp(θ − θT0/Teff) = K.

Taking the logarithm and solving for Teff gives Teff = T0/(1 − ln K/θ). The denominator is positive: every value of exp(−Ea/kT) is below 1, so K exp(−θ) < 1 and ln K < θ.

For the lifetime, each full period adds the damage P⟨r⟩. Choose the whole number n for which

nP⟨r⟩ ≤ Dc < (n + 1)P⟨r⟩.

Because D increases steadily, failure occurs at a time between nP and (n + 1)P. Dividing the inequality by ⟨r⟩ shows that Dc/⟨r⟩ lies in the same interval. The two times therefore differ by less than P. At constant T0 the lifetime is Dc/r(T0), and Dc/⟨r⟩ is this value divided by K.

PROOF OF B: WHEN FLUCTUATION ACCELERATES WEAR-OUT

Write B = Ea/k and f(T) = exp(−B/T). The first derivative is f′ = f B/T². Differentiating once more,

f″ = f [B²/T⁴ − 2B/T³] = f B(B − 2T)/T⁴. (2)

Thus f is convex where T < B/2, which is Ea > 2kT, and concave where T > B/2. If the whole range of the history lies in T ≤ B/2, f is strictly convex on that range, since f″ vanishes at most at its end point. Jensen's inequality then gives ⟨f(T)⟩ > f(⟨T⟩) = f(T0) for a non-constant history, so K > 1. If the range lies in T ≥ B/2, f is strictly concave there and the inequality is reversed.

By result A, ln K and Teff − T0 have the same sign, which completes the proof. For a sinusoid the sufficient condition for acceleration in result B reads θ ≥ 2(1 + a), because the hottest point is T0(1 + a).

PROOF OF C: SMALL SWINGS

With T = T0(1 + u), the ratio of the instantaneous rate to the rate at T0 is

r(T)/r(T0) = exp[θ − θ/(1 + u)] = exp[θu/(1 + u)]. (3)

Expand the exponent as θu − θu² + O(u³). The exponential then becomes

1 + θu + (½θ² − θ)u² + O(u³).

The remainder is bounded by a constant times a³ when |u| ≤ a ≤ ½, because (3) is smooth on that closed interval. In the average, the linear term vanishes since ⟨u⟩ = 0. What remains is

K = 1 + ½θ(θ − 2)⟨u²⟩ + O(a³).

Hence ln K = ½θ(θ − 2)⟨u²⟩ + O(a³). Inserting this in result A, where 1/(1 − ln K/θ) = 1 + ln K/θ + O(a⁴), gives the stated shift of Teff. To this order the shift changes sign at Ea = 2kT0.

PROOF OF D: SINUSOIDAL SWING

Step 1: separate the linear part of the exponent. Direct algebra gives

θu/(1 + u) = θu − θu²/(1 + u). (4)

For u > −1 the subtracted term is not negative. Replacing the exponent by θu therefore cannot lower the rate, and

K ≤ ⟨exp(θu)⟩. (5)

Step 2: bound the subtracted term. The derivative of u²/(1 + u) is u(2 + u)/(1 + u)², which is negative for −1 < u < 0 and positive for u > 0. On −a ≤ u ≤ a the maximum is thus at one of the ends. The end values are a²/(1 − a) at u = −a and a²/(1 + a) at u = a, and the first is larger. Consequently

K ≥ exp[−θa²/(1 − a)] ⟨exp(θu)⟩. (6)

Inequalities (5) and (6) hold for any distribution of u confined to |u| ≤ a < 1.

Step 3: evaluate the average. For u = a cos φ, with φ = ωt uniformly distributed over a period, θu = z cos φ. Expand exp(z cos φ) in powers of z. Odd powers of cos φ average to zero. For even powers, write cos φ = ½[exp(iφ) + exp(−iφ)] and apply the binomial theorem; the constant term alone survives the average, so

⟨cos²ⁿφ⟩ = (2n)!/[4ⁿ(n!)²].

The factor (2n)! cancels the one in the exponential series, leaving

⟨exp(z cos φ)⟩ = Σ (z²/4)ⁿ/(n!)² = I0(z), n = 0, 1, 2, … (7)

Together, (5), (6) and (7) give the two bounds of result D. The frequency ω does not enter once ΔT is fixed.

Step 4: take the limit. At fixed z, a = z/θ, so θa²/(1 − a) = (z²/θ)/(1 − z/θ). This tends to zero as θ → ∞. The lower bound then approaches the upper one, and K → I0(z).

Step 5: find the first correction. Put x = cos φ and ε = 1/θ. Equation (3) becomes

r(T)/r(T0) = exp[zx/(1 + εzx)].

At fixed z this is smooth in ε near zero, uniformly for |x| ≤ 1, so it may be expanded before averaging. Its derivative at ε = 0 is −z²x² exp(zx). Differentiating (7) twice with respect to z gives

⟨x² exp(zx)⟩ = I0″(z) = I0(z) − I1(z)/z,

where the last form is Bessel's equation for I0 with I0′ = I1. Multiplication by −z²/θ yields the stated correction.

The order of the limits matters. If θ is held fixed with θ ≠ 2 and a → 0, result C with ⟨u²⟩ = a²/2 gives K − 1 → ¼θ(θ − 2)a², whereas I0(z) − 1 → ¼θ²a². Their ratio tends to 1 − 2/θ. A small swing alone does not make I0(z) − 1 the correct excess rate; a large θ is needed as well.

PROOF OF E: GAUSSIAN FLUCTUATIONS

The cut-off keeps every temperature positive, as the Arrhenius law requires. Its symmetry keeps the mean at T0. Write T = T0 + σx with |x| ≤ c, where x has a probability density proportional to exp(−x²/2). Then θu = sx, and

⟨exp(θu)⟩ = ∫ exp(sx − x²/2) dx / ∫ exp(−x²/2) dx,

both integrals running from −c to c. Completing the square,

sx − x²/2 = s²/2 − (x − s)²/2.

The shift y = x − s changes the limits of the numerator to −c − s and c − s. Therefore

⟨exp(θu)⟩ = exp(s²/2) G,
G = [erf((c − s)/√2) + erf((c + s)/√2)]/[2 erf(c/√2)]. (8)

At s = 0, G = 1. For s > 0 the derivative of its numerator is proportional to exp[−(c + s)²/2] − exp[−(c − s)²/2], which is negative because c + s > |c − s|. Hence G ≤ 1, and (5) gives K ≤ exp(s²/2).

For the limit, the largest relative excursion is b = cσ/T0 = cs/θ. With c = θ^(1/4) and s fixed, b = s θ^(−3/4) → 0 and θb² = s² θ^(−1/2) → 0. The factor in (6), with a replaced by b, tends to 1. Since c → ∞, G also tends to 1. The lower and upper bounds on K meet at exp(s²/2).

A sinusoid and a Gaussian with the same variance can now be compared in this limit. Equal variance means σ = ΔT/√2, so s²/2 = z²/4. Term by term, (7) gives

I0(z) = Σ (z²/4)ⁿ/(n!)² ≤ Σ (z²/4)ⁿ/n! = exp(z²/4).

At equal variance the limiting Gaussian enhancement is therefore at least as large as the sinusoidal one.

PROOF OF F: ONE HISTORY, SEVERAL MECHANISMS

Choose any fixed reference temperature Tr and put X = exp(−Tr/T) and p = Ea/kTr. Equation (1) becomes

exp(−Tr/Teff) = ⟨X^p⟩^(1/p).

The right side is a power mean of the positive quantity X. By the power-mean inequality it does not decrease with p, and the left side increases with Teff. Thus Teff does not decrease with Ea.

For p → 0 the power mean tends to exp⟨ln X⟩ = exp(−Tr⟨1/T⟩), so 1/Teff → ⟨1/T⟩. For p → ∞ the power mean of a continuous periodic history tends to its largest value, so Teff tends to the maximum temperature. An effective temperature found for one activation energy can therefore differ from that for another, although the history is the same.

For the sinusoid, ⟨1/(1 + a cos φ)⟩ = 1/√(1 − a²), and the lower limit is T0√(1 − a²).

NUMERICAL ILLUSTRATION: SiC INVERTER JUNCTION AT LOW OUTPUT FREQUENCY

Consider the gate oxide of a model SiC transistor in an inverter. The oxide is taken to be at the junction temperature, with a mean of T0 = 400 K. Its wear-out has an assumed activation energy Ea = 0.8 eV. The device loss is modelled as P0 + P1 cos ωt with ω = 2πf, where f is the output frequency, P0 ≥ P1, and the assumed ripple amplitude is P1 = 150 W. The mean loss and T0 are the same at every frequency.

The junction is modelled as one thermal node with assumed resistance R = 0.3 K/W and assumed time constant τ = 0.1 s. Its heat capacity is τ/R. The energy balance for the deviation δ = T − T0 is

(τ/R) dδ/dt + δ/R = P1 cos ωt.

After the transient exp(−t/τ) has decayed, the solution is

δ = R P1 (cos ωt + ωτ sin ωt)/(1 + ω²τ²).

The amplitude of cos ωt + ωτ sin ωt is √(1 + ω²τ²), so

ΔT = R P1/√(1 + ω²τ²).

The phase shift leaves the time average unchanged, and result D applies.

At f = 1 Hz:

ΔT = 38.1 K
θ = Ea/kT0 = 23.2
a = ΔT/T0 = 0.0953
z = θa = 2.21

The hottest point satisfies Ea > 2kT, so result B requires acceleration. The bounds of result D are

2.10 ≤ K ≤ 2.65.

Numerical averaging of the full Arrhenius rate over a period gives K = 2.33. The first-order corrected formula gives 2.28, which lies less than a quarter as far from the full average as I0(z) does. From result A,

Teff = T0/(1 − ln K/θ) = 415 K,

which is 15.1 K above the mean. The model lifetime is 0.429 times the lifetime at constant T0.

At f = 50 Hz the same loss ripple gives ΔT = 1.43 K. The full average then exceeds the rate at T0 by 0.158 percent, and result C gives 0.158 percent. In this model, lowering the output frequency from 50 Hz to 1 Hz at unchanged mean temperature shortens the lifetime by a factor of 2.33.